Gallium nitride consumed, and gallium left, by a titanium nitride film

**Problem**

Titanium is deposited on c-plane gallium nitride and annealed to make an electrical contact. At the interface the titanium takes nitrogen from the semiconductor, and a titanium nitride film of thickness d_T = 2 nm forms. What thickness d_G of GaN must lose all its nitrogen to supply this film? How many gallium atoms per unit area are left without their nitrogen and must be accommodated elsewhere?

The film is taken to be flat, dense, free of strain and of composition TiN, one nitrogen per titanium. All its nitrogen comes from the GaN, and all the nitrogen that the GaN gives up enters the film. These last two conditions exclude nitrogen from the annealing gas, escape as N₂, and solution in titanium that has not reacted; escape and solution are put back later. Thicknesses refer to room temperature, and that of GaN is measured in the original crystal, before any nitrogen leaves.

The lattice parameters are rough typical values: a = 0.319 nm and c = 0.519 nm for wurtzite GaN, and a_T = 0.424 nm for rocksalt TiN. The question concerns the conservation of atoms. Its answer does not tell whether the reaction runs, or how fast.

**A first estimate by scaling**

Both compounds hold one nitrogen atom per metal atom, and in both the distance between bonded neighbours is about b = 0.2 nm. If each atom is given a volume of order b³, a pair of metal and nitrogen occupies 2b³, and the density of pairs is

n ≈ 1/(2b³) = 1/(2 × 0.008 nm³) ≈ 62 nm⁻³.

At this level the two solids have the same nitrogen density, so a given amount of nitrogen fills the same thickness in either:

d_G ≈ d_T = 2 nm.

Each nitrogen atom removed leaves one gallium atom behind. The gallium per area is therefore the nitrogen content of the film,

N_Ga ≈ d_T/(2b³) = 2 nm/(0.016 nm³) = 125 nm⁻².

The estimate shows how the answers scale: both are proportional to the film thickness. It ignores the different crystal structures and bond lengths of the two compounds.

**Exact solution of the atom balance**

*Densities.* Let n_T and n_G be the numbers of formula units per volume in TiN and GaN. The cubic cell of rocksalt TiN has titanium at its corners and face centres. Eight corners, each shared by eight cells, and six faces, each shared by two, give 8/8 + 6/2 = 4 titanium atoms. Nitrogen sits at the middle of the twelve edges, each shared by four cells, and at the centre of the cube, which gives 12/4 + 1 = 4 nitrogen atoms. Hence

n_T = 4/a_T³ = 4/(0.424 nm)³ = 52.48 nm⁻³.

The primitive cell of wurtzite GaN is a prism of height c. Its base is a rhombus with sides a and an angle of 120°, so the area of the base is a² sin 120° = (√3/2)a². The cell contains two formula units, and

n_G = 2/[(√3/2)a²c] = 4/(√3 a²c) = 43.73 nm⁻³.

*Nitrogen balance.* A film of thickness d_T stores n_T d_T nitrogen atoms per area. A GaN layer of thickness d_G that loses all its nitrogen releases n_G d_G. Setting the two equal gives

n_G d_G = n_T d_T,

d_G = (n_T/n_G) d_T.

With the two densities inserted, the factors 4 cancel:

d_G = (4/a_T³)(√3 a²c/4) d_T = (√3 a²c/a_T³) d_T.

The density ratio is 52.48/43.73 = 1.200, so

d_G = 1.200 × 2.00 nm = 2.40 nm.

*Gallium balance.* The stripped layer contained one gallium atom for each nitrogen atom, and none of this gallium enters the TiN. The amount left is

N_Ga = n_G d_G = n_T d_T = 52.48 nm⁻³ × 2.00 nm = 105.0 nm⁻².

Since 1 nm⁻² = 10¹⁴ cm⁻², this is 1.05 × 10¹⁶ cm⁻². The GaN density has dropped out. A less dense nitride would have to be stripped to a greater depth, but it would leave the same gallium, because the film fixes the number of nitrogen atoms.

Both results can be checked without the density formulas. Crystals of GaN and TiN were built atom by atom and cut at an oblique angle, so that counts do not jump by whole atomic layers. Within a circle of radius 10 nm, the nitrogen atoms in 2 nm of TiN were counted, and the GaN was followed downwards until it had supplied the same number. The depth reached was 2.40 nm, and the gallium found above that depth was 105.0 nm⁻². Other cutting angles shift these counts by up to about 0.005 nm and 0.1 nm⁻².

*In atomic layers.* Along the c axis, GaN is a stack of bilayers, each made of one gallium sheet and one nitrogen sheet. Two bilayers fit in the height c, so each has height c/2 = 0.2595 nm. The cell holds one gallium atom per bilayer on the base area (√3/2)a², which gives 2/(√3 a²) = 11.35 nm⁻² per bilayer. The stripped thickness corresponds to

2.40 nm/0.2595 nm ≈ 9.25 bilayers,

and 9.25 × 11.35 nm⁻² ≈ 105 nm⁻², as it must be. The fraction is an average over the area: for example, nine bilayers may be stripped on three quarters of the surface and ten on the remaining quarter.

**Comparison of the estimate and the solution**

The estimate of 2 nm for the GaN thickness is 17 % below the solution, and the estimate of 125 nm⁻² for the gallium is 19 % above it. The two errors have different origins.

For gallium, the structure of GaN does not matter, and the form 1/(2b³) happens to be right for rocksalt. The bond length there is b_T = a_T/2, so 4/a_T³ = 4/(8b_T³) = 1/(2b_T³). The whole error comes from using 0.2 nm in place of b_T = 0.212 nm, and (0.212/0.2)³ ≈ 1.19.

For the thickness, the assumption of equal densities fails. In ideal wurtzite, with four equal bonds of length b_G in tetrahedral directions, a = √(8/3) b_G and c = (8/3) b_G. The volume per formula unit is then

√3 a²c/4 = (√3/4)(8/3)(8/3) b_G³ = (16/(3√3)) b_G³ ≈ 3.08 b_G³.

The GaN parameters are close to this ideal form. The bond along the c axis in the ideal structure is 3c/8 ≈ 0.195 nm, which serves as b_G. The density ratio becomes

n_T/n_G ≈ (3.08 b_G³)/(2 b_T³) = 1.54 × (0.195/0.212)³ ≈ 1.54 × 0.78 ≈ 1.20.

Two effects therefore oppose each other. At equal bond length, the fourfold coordinated wurtzite structure is more open than the sixfold coordinated rocksalt structure, which alone would raise the ratio to 1.54. The shorter bonds of GaN make it denser and bring the ratio down to 1.20. The simple estimate is close because these effects partly cancel.

**If the nitrogen is removed only in part**

The solution describes a sharp front: all nitrogen is gone above it and none is missing below. Suppose instead that a fraction f(z) of the nitrogen is missing at depth z in the original crystal. The balance reads

n_G ∫₀^∞ f(z) dz = n_T d_T,

∫₀^∞ f(z) dz = d_G.

The quantity d_G is thus an equivalent thickness, fixed by the film whatever the profile. It is also the smallest depth that can supply the nitrogen. If the missing nitrogen lies entirely above a depth D, then f ≤ 1 gives

d_G = ∫₀^D f(z) dz ≤ D,

with equality for complete removal down to D.

As a second case, take f(z) = f₀ exp(−z/L), where f₀ is the fraction missing at the surface. The integral equals f₀L, so L = d_G/f₀. For f₀ = 0.50,

L = 2.40 nm/0.50 = 4.80 nm.

The share supplied from above depth z is 1 − exp(−z/L). It reaches 90 % where exp(−z/L) = 0.1, which is at z = L ln 10 = 11.05 nm. With such a profile the same film affects the semiconductor to a depth several times d_G. The profile is an assumed example: f₀ = 0.50 means about 2 × 10²² missing nitrogen atoms per cm³, far more than a surviving crystal holds as single vacancies, so f must here be read as an average over stripped and intact regions. Even f = 0.01 corresponds to 4.4 × 10²⁰ cm⁻³, a very high vacancy density. If the GaN could lose no more than 1 % of its nitrogen and otherwise stayed intact, the nitrogen would have to come from at least 2.40 nm/0.01 = 240 nm.

The excess of gallium over nitrogen is still 105.0 nm⁻² in all these cases, but its location changes. Where single nitrogen atoms are missing from a surviving crystal, the gallium can stay on its lattice sites. Where the crystal has been stripped completely, the gallium needs a new place.

**Room for the gallium**

The size of the gallium residue is easier to judge as a layer of metal. With a rough density of 5.9 g/cm³ and a molar mass of 69.72 g/mol, gallium metal has 50.96 atoms per nm³. The residue would form a layer of thickness

105.0 nm⁻²/50.96 nm⁻³ = 2.06 nm,

about as thick as the nitride film itself.

The titanium used up follows from the same count. Hexagonal titanium with rough lattice parameters of 0.295 nm and 0.468 nm has 56.70 atoms per nm³, and the film contains one titanium atom per nitrogen atom. The thickness consumed is 105.0/56.70 nm = 1.85 nm.

If the gallium stays as a separate metal and all layers keep the same lateral area, the thicknesses before and after the reaction are

before: 1.85 nm of Ti + 2.40 nm of GaN = 4.25 nm,

after: 2.00 nm of TiN + 2.06 nm of Ga = 4.06 nm.

The stack shrinks by 0.19 nm, a small difference between large terms that depends on the rough densities. Gallium melts near 30 °C and is liquid during the anneal; with the density of the liquid near its melting point, about 6.1 g/cm³, the shrinkage becomes about 0.26 nm. In this budget the gallium fits into the space vacated by the reactants. The budget does not show that the gallium stays there.

The gallium may instead enter unreacted titanium. At one gallium atom per three titanium atoms, the titanium required is 3 × 105.0/56.70 nm ≈ 5.6 nm, in addition to the 1.85 nm in the nitride. A titanium layer of about 7.4 nm would then be needed to make the film and take up all the gallium at that composition. This is a count of atoms. It does not predict which compound or solution forms.

**When the nitrogen balance is not closed**

*Composition and escape.* Let the film be TiN_x, with its titanium density held at n_T, and let a fraction η of the released nitrogen reach it while the rest escapes. If N_rel is the nitrogen released per area, then

η N_rel = x n_T d_T,

N_rel = (x/η) n_T d_T.

Each released nitrogen atom leaves one gallium atom, wherever the nitrogen goes. Both results are therefore multiplied by x/η. With x = 0.90 and no escape, the GaN thickness falls to 2.16 nm. With x = 1 and η = 0.80, it rises to 3.00 nm. With both changes the factor is 0.90/0.80 = 1.125, which gives 2.70 nm of GaN and 118.1 nm⁻² of gallium. This case was also simulated on the explicit crystals: nitrogen atoms were released in order of depth, each was captured with probability 0.80, and each nitrogen site of the film was required to be filled with probability 0.90. The depth reached was 2.71 nm; repeated random runs scatter by about 0.01 nm around 2.70 nm.

*Nitrogen dissolved in titanium.* Suppose that unreacted titanium, of thickness t when pure, dissolves nitrogen up to an atomic fraction y. Let N_d be the dissolved nitrogen per area and n_M = 56.70 nm⁻³ the atomic density of pure titanium. By the definition of the atomic fraction,

y = N_d/(N_d + n_M t).

Multiplying by the denominator and collecting the terms in N_d gives N_d(1 − y) = y n_M t, so

N_d = n_M t y/(1 − y).

For t = 10.0 nm and y = 0.10,

N_d = 56.70 × 10.0 × 0.10/0.90 nm⁻² = 63.0 nm⁻².

This is 60 % of the nitrogen in the film. If it too comes from the GaN, a further 63.0/43.73 nm = 1.44 nm of GaN is stripped. The totals become 3.84 nm of GaN and 168.0 nm⁻² of gallium. The figure of 2.40 nm accounts for the nitrogen in the nitride film; it gives the total loss when little of the released nitrogen escapes or enters the remaining metal, and when the annealing gas supplies none of the nitrogen in the film.

*Strain.* A TiN film with its (111) planes parallel to the interface has an in-plane atomic spacing of a_T/√2, smaller than that of GaN. Stretching it to match requires the strain

ε = √2 a/a_T − 1 = 6.4 %.

The film is free to contract along its normal, so the normal stress vanishes. In isotropic linear elasticity, with Lamé constants λ and μ,

λ(2ε + ε_z) + 2μ ε_z = 0,

ε_z = −2λε/(λ + 2μ) = −2νε/(1 − ν),

where the last step uses λ = 2νμ/(1 − 2ν). A rough Poisson ratio ν = 0.25 gives ε_z = −4.3 %. The density of atoms changes by the factor

1/[(1 + ε)²(1 + ε_z)] = 1/(1.064² × 0.957) ≈ 0.923.

At a fixed film thickness of 2 nm, both results are then 7.7 % lower, and the GaN thickness is about 2.2 nm. Within this elastic model, a film that has partly relaxed lies between this case and the unstrained one. Linear elasticity is itself rough at strains of this size, and with cubic elastic constants the reduction lies between about 7 % and 8.5 %, depending on the values chosen. At a misfit of 6.4 % a 2 nm film is expected to relax largely by dislocations, so the fully strained case is a bound rather than the likely state.

*Input data.* Since n_T varies as a_T⁻³, an increase of a_T by 0.001 nm changes both results by about −3 × 0.001/0.424, or −0.7 %. The GaN parameters enter d_G only: 0.001 nm more in a raises it by 0.6 %, and 0.001 nm more in c by 0.2 %. The last digit of 2.40 nm and the last two digits of 105.0 nm⁻² therefore depend on the chosen lattice parameters and are not predictions for a particular film.

**The real contact**

Titanium-based contacts to n-type GaN usually contain aluminium as well and are typically annealed at several hundred degrees Celsius, often above 800 °C. Titanium nitride a few nanometres thick at the interface is a realistic size, as is a titanium layer of order 10 nm. Real interfaces depart from the model in their uniformity: the nitride can be rough or form separate grains. The balance then holds for the film thickness averaged over the area, and the GaN may be consumed more deeply in some places than in others. Aluminium can bind nitrogen too, and any of that nitrogen taken from the GaN must be added to the demand. The anneal is often done in N₂; any share of the film's nitrogen that comes from the gas lowers both results in proportion. Among the departures evaluated above for a sharp front, dissolved nitrogen is the largest, raising both results by 60 % for the chosen 10 nm of titanium at 10 atomic percent. These values are an example: the dissolved amount grows in proportion to the titanium thickness and to y/(1 − y). The atom balance does not give the contact resistance, which depends on the electronic state of the interface.

The values used here are listed in the numerical output below.

Computed values

```
Input TiN thickness: 2.00 nm
Input GaN lattice parameters a, c: 0.319, 0.519 nm
Input TiN lattice parameter: 0.424 nm
Input Ti lattice parameters a, c: 0.295, 0.468 nm
Input Ga metal density: 5.9 g/cm^3
Input Ga molar mass: 69.72 g/mol
GaN formula units per volume: 43.73 nm^-3
TiN formula units per volume: 52.48 nm^-3
Ti metal atoms per volume: 56.70 nm^-3
Ga metal atoms per volume: 50.96 nm^-3
Density ratio TiN/GaN: 1.200
RESULT GaN thickness stripped of N: 2.40 nm
RESULT Ga left per area: 105.0 nm^-2
RESULT Ga left per area, converted: 1.050e+16 cm^-2
Atom count, GaN thickness: 2.40 nm
Atom count, Ga left: 105.0 nm^-2
GaN bilayer height: 0.2595 nm
Ga per bilayer: 11.35 nm^-2
Equivalent GaN bilayers: 9.25
Ti thickness consumed: 1.85 nm
Ga left, as a metal layer: 2.06 nm
Ti + GaN thickness before: 4.25 nm
TiN + Ga thickness after: 4.06 nm
Net thickness change: -0.19 nm
Ti needed at one Ga per three Ti: 5.55 nm
Partial depletion, surface fraction f0: 0.50
Partial depletion, decay length: 4.80 nm
Depth supplying 90 % of the N: 11.05 nm
Film N/Ti ratio x, captured share eta: 0.90, 0.80
GaN thickness with both x and eta: 2.70 nm
Ga left with both x and eta: 118.1 nm^-2
Random release run, GaN thickness: 2.71 nm
GaN thickness with x alone: 2.16 nm
GaN thickness with eta alone: 3.00 nm
Remaining Ti thickness: 10.0 nm
Atomic fraction of N dissolved in it: 0.10
Dissolved N per area: 63.0 nm^-2
Extra GaN thickness for dissolved N: 1.44 nm
Total GaN thickness with dissolved N: 3.84 nm
Total Ga left with dissolved N: 168.0 nm^-2
Dissolved N relative to N in TiN: 60 %
Input Poisson ratio of TiN, rough: 0.25
In-plane misfit strain: 6.4 %
Normal strain if fully strained: -4.3 %
Change of both results by strain: -7.7 %
Change for TiN lattice +0.001 nm: -0.7 %
```
